# The KKR secular determinant and its inversion for silicon with empty spheres

## Statement

A spinless electron obeys $(-\nabla^2+V)\psi=E\psi$, in units with $\hbar^2/2m_e=1$. The crystal has lattice vectors $\mathbf R$, reciprocal vectors $\mathbf G$, cell volume $\Omega$ and sites $\boldsymbol\tau_s$. The potential is of muffin-tin form: real, bounded and spherical in non-overlapping spheres about the sites, and zero between them. It acts on the partial waves $l\le l_{\max}$. The energy $E=\kappa^2>0$ differs from every $|\mathbf k+\mathbf G|^2$, and no retained phase shift $\delta_{sl}$ is a multiple of $\pi$.

Let $L=(l,m)$, $J_L(\mathbf r)=j_l(\kappa r)Y_L(\hat{\mathbf r})$ with real harmonics, and $h_l=j_l+iy_l$. Outside its sphere the regular radial solution is normalised to $\phi_{sl}=j_l-i\kappa t_{sl}h_l$, where

$$t_{sl}=-\frac{e^{i\delta_{sl}}\sin\delta_{sl}}{\kappa},\qquad t_{sl}^{-1}=i\kappa-\kappa\cot\delta_{sl}.$$

With the Green function $\mathcal G_0(\mathbf r)=-e^{i\kappa r}/4\pi r$, the structure constants $g$ are defined by

$$\sum_{\mathbf R}{}'e^{i\mathbf k\cdot\mathbf R}\,\mathcal G_0(\mathbf r+\boldsymbol\tau_s-\mathbf r'-\boldsymbol\tau_{s'}-\mathbf R)=\sum_{LL'}J_L(\mathbf r)\,g_{sL,s'L'}\,J_{L'}(\mathbf r').\tag{1}$$

The prime omits $\mathbf R=0$ for $s=s'$, and real $E$ is approached from $\operatorname{Im}E>0$.

**Theorem (Korringa, Kohn, Rostoker).** A Bloch state of wave vector $\mathbf k$ and energy $E$ exists if and only if $\det[t^{-1}-g]=0$, or equivalently

$$\det\left[A_{sL,s'L'}(\mathbf k,E)+\kappa\cot\delta_{sl}(E)\,\delta_{ss'}\delta_{LL'}\right]=0,\qquad A=g-i\kappa\mathbb 1 .\tag{2}$$

The matrix $A$ is Hermitian and independent of the potentials. Each phase shift is independent of the site positions.

## Problem

A model of silicon has an fcc lattice with an assumed cubic constant $a$ = 5.4 Å and four sites $\boldsymbol\tau_s=s(a/4)(1,1,1)$. Sites 0 and 1 carry atoms; sites 2 and 3 are the interstitial empty spheres. All spheres touch, with radius $\rho=\sqrt3\,a/8$ = 1.17 Å. The potential is assumed to be a constant $V_{\rm Si}$ in the atomic spheres and a higher constant $V_{\rm es}$ in the empty ones, with $l_{\max}=1$.

The following band energies at $\mathbf k=0$, measured from the potential between the spheres, are made for the exercise. Parity refers to inversion through the bond centre.

| Lowest triplet | Symbol | Energy (eV) |
|---|---|---|
| even, $\Gamma_{25'}$ | $E_-$ | 9.41 |
| odd, $\Gamma_{15}$ | $E_+$ | 11.92 |

Each has an independent standard error $u$ = 0.02 eV. Find $V_{\rm Si}$, $V_{\rm es}$ and their errors.

## Proof of the theorem

Since no free Bloch wave has energy $E$, a Bloch state satisfies the homogeneous equation $\psi=\int_{\rm cell}\mathcal G_{\mathbf k}V\psi$, with

$$\mathcal G_{\mathbf k}(\mathbf r)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\mathcal G_0(\mathbf r-\mathbf R)=\frac1\Omega\sum_{\mathbf G}\frac{e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}}{E-|\mathbf k+\mathbf G|^2}.\tag{3}$$

In sphere $s$ write $\psi=\sum_Lc_{sL}\phi_{sl}Y_L$. The expansion $\mathcal G_0=-i\kappa\sum_Lj_l(\kappa r_<)h_l(\kappa r_>)Y_LY_L$ shows that $t_{sl}=\int j_lV\phi_{sl}\,r^2dr$, and that the sphere's own contribution to the integral is $\sum_Lc_{sL}(\phi_{sl}-j_l)Y_L$.

The remainder, $\sum_Lc_{sL}J_L$, is the incident wave. It must equal the waves scattered by all other spheres, which by (1) sum to $\sum_LJ_L\,(gtc)_{sL}$. Hence $c=gtc$, and the scattered amplitudes $b=tc$ obey $(t^{-1}-g)b=0$. Conversely, a non-zero solution $b$ defines sources $V\psi$ whose field reproduces them, and so gives a Bloch state. Inserting $t^{-1}$ gives $t^{-1}-g=-(A+\kappa\cot\delta)$, which proves (2).

The imaginary part of $\mathcal G_0(\mathbf r-\mathbf r')$ is $-\kappa\sum_LJ_L(\mathbf r)J_L(\mathbf r')$. With $\mathbf x=\mathbf r-\mathbf r'$, therefore,

$$\sum_{LL'}J_L(\mathbf r)A_{sL,s'L'}J_{L'}(\mathbf r')=\mathcal G_{\mathbf k}(\mathbf x+\boldsymbol\tau_s-\boldsymbol\tau_{s'})+\delta_{ss'}\frac{\cos\kappa|\mathbf x|}{4\pi|\mathbf x|}\equiv H_{ss'}(\mathbf x).\tag{4}$$

By (3) this kernel is Hermitian for real $E$ and contains no potential. The same then holds for $A$.

## Reduction at the zone centre

At $\mathbf k=0$ each $H_{ss'}$ is a regular solution of $(\nabla^2+\kappa^2)H=0$ near $\mathbf x=0$ and has tetrahedral symmetry. Its gradient at the origin thus vanishes, which decouples $l=0$ from $l=1$, and its second derivatives there are $\partial_\alpha\partial_\beta H=-\delta_{\alpha\beta}\kappa^2H(0)/3$.

For small $r$, $J_{00}\to1/\sqrt{4\pi}$ and $J_{1\alpha}\to\kappa r_\alpha/\sqrt{12\pi}$. Comparing coefficients in (4), the $l=0$ block and each of the three $l=1$ blocks equal the same $4\times4$ matrix $4\pi H_{ss'}(0)$. Its elements $A_\nu$ depend on $\nu=(s-s')\bmod4$, and $A_3=A_1$ because $\mathcal G_{\mathbf k=0}$ is even.

Amplitudes of the form $(b,\sigma b,b',\sigma b')$ with $\sigma=\pm1$ split this matrix into two $2\times2$ blocks. Inversion exchanges sites 0 with 1 and 2 with 3 and reverses a p wave, so a triplet has parity $-\sigma$. Its energy $E_\sigma$ obeys

$$F_\sigma=(P_\sigma+K_{\rm Si})(P_\sigma+K_{\rm es})-Q_\sigma^2=0,\tag{5}$$

where $P_\sigma=A_0+\sigma A_1$, $Q_\sigma=A_2+\sigma A_1$, and $K=\kappa\cot\delta_1$ for the sphere named.

**Structure.** For any $\eta>0$,

$$\frac1{E-G^2}=\frac{e^{(E-G^2)\eta}}{E-G^2}-\int_0^\eta e^{(E-G^2)\xi}\,d\xi .$$

Poisson summation of the second part in (3) gives the Ewald form

$$A_\nu=\frac{4\pi}{\Omega}\sum_{\mathbf G}\frac{e^{i\mathbf G\cdot\boldsymbol\tau_\nu+(E-G^2)\eta}}{E-G^2}-\sum_{\mathbf R}{}'\int_0^\eta\frac{e^{E\xi-|\boldsymbol\tau_\nu-\mathbf R|^2/4\xi}}{2\sqrt\pi\,\xi^{3/2}}\,d\xi-\frac{\delta_{\nu0}}{\sqrt{\pi\eta}}\sum_{n=0}^\infty\frac{(E\eta)^n}{n!\,(2n-1)}.\tag{6}$$

The last term is the limit $r\to0$ of the omitted $\mathbf R=0$ term plus $\cos(\kappa r)/r$. It follows from $1/r=\int_0^\infty e^{-r^2/4\xi}\,d\xi/(2\sqrt\pi\,\xi^{3/2})$.

**Potential.** Put $x=\kappa\rho$ and $z=\rho\sqrt{E-V}$. Match the logarithmic derivative of the inner solution $j_1(zr/\rho)$ to that of $j_1\cos\delta_1-y_1\sin\delta_1$ at $r=\rho$. With $f_1'=f_0-2f_1/x$ for $f=j,y$, this gives

$$K=\kappa\,\frac{x\,y_0(x)-w\,y_1(x)}{x\,j_0(x)-w\,j_1(x)},\qquad w=\frac{z\,j_0(z)}{j_1(z)}.\tag{7}$$

## Solution

Take $a/2\pi$ as the unit of length, so that $\Omega=2\pi^3$ and the energy unit is $E_0=(\hbar^2/2m_e)(2\pi/a)^2$ = 5.158 eV. Equation (6) is summed with $\eta=1/2$, squared distances up to $6\pi^2$ and $G^2$ up to 44.

Because structure and potential separate, the data fix $P_\sigma$ and $Q_\sigma$ before any potential is tried. Solving $F_-=0$ for $V_{\rm Si}$ and $F_+=0$ for $V_{\rm es}$ in turn, with (7) and the starting value $V_{\rm es}/E_0$ = 0.8, converges to the values of $K$ in the last two columns.

| $\sigma$ | $E_\sigma/E_0$ | $P_\sigma$ | $Q_\sigma$ | $K_{\rm Si}$ | $K_{\rm es}$ |
|---|---|---|---|---|---|
| $-$ | 1.8243 | -1.1941 | 0.4063 | 1.1823 | -12.80 |
| $+$ | 2.3109 | -1.5453 | 2.1473 | 1.1895 | -11.41 |

The model's potentials are $V_{\rm Si}$ = -13.70 eV and $V_{\rm es}$ = 4.12 eV. Equation (5) is symmetric in the two, so the exchanged pair fits equally well; the premise $V_{\rm Si}<V_{\rm es}$ excludes it.

Diagonalising the same Hamiltonian in plane waves with $G^2$ up to 64 puts the lowest even and odd triplets at 9.42 eV and 11.93 eV. The fitted roots are thus the lowest triplets, as the problem requires.

## Propagation of errors

Hold $a$ and $\rho$ fixed, and let a prime now denote $\partial/\partial E$. For $F_\sigma'\ne0$, differentiating (5) gives $dE_\sigma=W_{\sigma,\rm Si}\,dV_{\rm Si}+W_{\sigma,\rm es}\,dV_{\rm es}$, with

$$W_{\sigma,\rm Si}=-\frac{P_\sigma+K_{\rm es}}{F_\sigma'}\frac{\partial K_{\rm Si}}{\partial V_{\rm Si}},\qquad W_{\sigma,\rm es}=-\frac{P_\sigma+K_{\rm Si}}{F_\sigma'}\frac{\partial K_{\rm es}}{\partial V_{\rm es}},$$

$$F_\sigma'=(P_\sigma'+K_{\rm Si}')(P_\sigma+K_{\rm es})+(P_\sigma+K_{\rm Si})(P_\sigma'+K_{\rm es}')-2Q_\sigma Q_\sigma'.$$

The derivatives of (6) and (7) yield:

| $\sigma$ | $W_{\sigma,\rm Si}$ | $W_{\sigma,\rm es}$ |
|---|---|---|
| $-$ | 0.6157 | 0.0056 |
| $+$ | 0.4128 | 0.1224 |

The determinant $\Delta=W_{-,\rm Si}W_{+,\rm es}-W_{-,\rm es}W_{+,\rm Si}$ equals 0.0730. It is non-zero, so the solution is isolated, and to first order

$$dV_{\rm Si}=\frac{W_{+,\rm es}\,dE_--W_{-,\rm es}\,dE_+}{\Delta},\qquad dV_{\rm es}=\frac{W_{-,\rm Si}\,dE_+-W_{+,\rm Si}\,dE_-}{\Delta}.\tag{8}$$

Raising $E_+$ by $u$ and solving (5) again moves $V_{\rm es}$ by 0.169 eV, against 0.169 eV from (8). Independent errors add in quadrature:

$$u_{\rm Si}=\frac{u}{|\Delta|}\sqrt{W_{-,\rm es}^2+W_{+,\rm es}^2},\qquad u_{\rm es}=\frac{u}{|\Delta|}\sqrt{W_{-,\rm Si}^2+W_{+,\rm Si}^2}.$$

The result for the model is

**$V_{\rm Si}$ = (-13.70 ± 0.03) eV, $V_{\rm es}$ = (4.12 ± 0.20) eV.**

The covariance from (8) is $-u^2(W_{-,\rm Si}W_{-,\rm es}+W_{+,\rm Si}W_{+,\rm es})/\Delta^2$, a correlation coefficient of -0.59. The error of $V_{\rm es}$ is 6.1 times that of $V_{\rm Si}$, because both levels respond more weakly to the empty spheres than to the atoms.

An error in the energy zero shifts both data equally. By (8) it enters $V_{\rm Si}$ multiplied by 1.60 and $V_{\rm es}$ multiplied by 2.78.

For $V_{\rm Si}=V_{\rm es}$ the symmetry of (5) makes the two columns of $W$ equal, so $\Delta=0$. At that point the two levels carry no first-order information on the difference between atoms and empty spheres.